**Surface phonon Green's function by decimation: closed form and error law**

For a free-ended chain with spring-to-mass ratio κ, the program compares Sancho-Rubio decimation with G = [1 − √(1 − 4κ/z)]/(2κ), where z = (ω + iη)², ω is the angular frequency and η the amplitude decay rate. It asserts that after n steps, with N = 2ⁿ, the relative error is −λ^(2N)(1 + λ)/(1 + λ^(2N+1)), where λ + 1/λ = 2 − z/κ and |λ| < 1. Further assertions compare an iterate with an explicit finite chain, the densities of states with diagonalization, and the block algorithm with long banded solves. The predicted step counts are checked by running both decimation and layer-by-layer recursion. At 5 THz the output shows a relative error of 0.10 after 10 steps and 6×10⁻²¹ after 14, in high-precision arithmetic. A target of 10⁻¹² takes 14 decimation steps or 9814 single-atom layers. Without damping, the relative error at 5 THz stays above 0.94 through all 30 steps tried. The program also sizes second-neighbour springs, a softened surface spring, a finite phonon lifetime and three-dimensional motion for silicon-like parameters.

## Numerical verification

```python
"""Surface phonon Green's function of a semi-infinite chain by decimation.

Result under test: for atoms of mass m joined by springs k, kappa = k/m, free end,
    G(z) = [(z - D)^-1]_00 = (1 - sqrt(1 - 4 kappa/z)) / (2 kappa),
with z = (omega + i eta)^2, and after n decimation steps, N = 2^n,
    G_n/G - 1 = -lam^(2N) (1 + lam) / (1 + lam^(2N+1)),
where lam + 1/lam = 2 - z/kappa and |lam| < 1.
D: mass-scaled force matrix; omega: angular frequency; eta: amplitude decay rate.
Units inside the program: ps, nm, rad/ps; G is in ps^2, velocity in nm/ps = km/s.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import circulant, eigh_tridiagonal, solve_banded

mp.mp.dps = 140


def closed_form(z, kappa):
    return (1 - np.sqrt(1 - 4 * kappa / complex(z))) / (2 * kappa)


def decay_factor(z, kappa):
    """Root of lam + 1/lam = 2 - z/kappa that lies inside the unit circle."""
    b = 2 - mp.mpmathify(z) / kappa
    root = mp.sqrt(b * b - 4)
    return min((b + root) / 2, (b - root) / 2, key=abs)


def scalar_decimation(z, kappa, end_onsite, steps):
    """List of (surface function, remaining coupling) after 0..steps steps."""
    surface, bulk, coupling = z - end_onsite, z - 2 * kappa, -kappa
    history = [(1 / surface, coupling)]
    for _ in range(steps):
        shift = coupling * coupling / bulk
        surface = surface - shift
        bulk = bulk - 2 * shift
        coupling = shift
        history.append((1 / surface, coupling))
    return history


def block_decimation(z, surface, bulk, forward):
    """End-atom function for layers of several atoms."""
    unit = np.eye(len(bulk))
    scale = np.abs(forward).max()
    a, b = forward.astype(complex), forward.T.astype(complex)
    for _ in range(60):
        g = np.linalg.inv(z * unit - bulk)
        agb, bga = a @ g @ b, b @ g @ a
        surface = surface + agb
        bulk = bulk + agb + bga
        a, b = a @ g @ a, b @ g @ b
        if max(np.abs(a).max(), np.abs(b).max()) < 1e-10 * scale:
            return np.linalg.inv(z * unit - surface)[0, 0]
    raise RuntimeError("decimation did not converge")


def two_atom_layers(kappa, second, first):
    """Layers of two atoms; second: next-neighbour spring, first: end spring."""
    surface = np.array([[first + second, -first],
                        [-first, first + kappa + second]])
    bulk = np.array([[2 * kappa + 2 * second, -kappa],
                     [-kappa, 2 * kappa + 2 * second]])
    forward = np.array([[-second, 0.0], [-kappa, -second]])
    return surface, bulk, forward


def long_chain_response(z, kappa, second, first, atoms=20000):
    """End response of a long finite damped chain, by a direct banded solve."""
    near = np.full(atoms - 1, kappa)
    near[0] = first
    far = np.full(atoms - 2, second)
    onsite = np.zeros(atoms)
    onsite[:-1] += near
    onsite[1:] += near
    onsite[:-2] += far
    onsite[2:] += far
    band = np.zeros((5, atoms), complex)
    band[2] = z - onsite
    band[1, 1:] = near
    band[3, :-1] = near
    band[0, 2:] = far
    band[4, :-2] = far
    force = np.zeros(atoms, complex)
    force[0] = 1
    return solve_banded((2, 2), band, force)[0]


# ---------------- parameters of the example ----------------
mass_u, spring, spacing = 28.0, 100.0, 0.136      # u, N/m, nm
freq, eta_freq, target = 5.0, 0.01, 1e-12         # THz, THz, relative error
mass = mass_u * const.atomic_mass
kappa = spring / mass * 1e-24                     # ps^-2
root_kappa = np.sqrt(kappa)
omega, eta = 2 * np.pi * freq, 2 * np.pi * eta_freq
z = complex(omega, eta) ** 2
f_top = 2 * root_kappa / (2 * np.pi)
theta = 2 * np.arcsin(omega / (2 * root_kappa))
cos_half = np.cos(theta / 2)
v_group = spacing * root_kappa * cos_half

# ---------------- decimation against the closed form ----------------
worst = 0.0
for fraction in (0.02, 0.1, 0.3, 0.5, 0.77, 0.98, 1.05, 1.5):
    zt = complex(fraction * 2 * root_kappa, eta) ** 2
    lam_t = complex(decay_factor(zt, kappa))
    exact = closed_form(zt, kappa)
    free = scalar_decimation(zt, kappa, kappa, 20)[-1][0]
    clamped = scalar_decimation(zt, kappa, 2 * kappa, 20)[-1][0]
    worst = max(worst, abs(free / exact - 1))
    assert abs(-lam_t / (kappa * (1 - lam_t)) / exact - 1) < 1e-10
    assert abs(clamped / (-lam_t / kappa) - 1) < 1e-9
assert worst < 1e-9

# ---------------- an iterate is the response of a clamped finite chain --------
n_small = 6
size = 2 ** n_small
D = 2 * kappa * np.eye(size) - kappa * (np.eye(size, k=1) + np.eye(size, k=-1))
D[0, 0] = kappa
finite = np.linalg.inv(z * np.eye(size) - D)[0, 0]
iterate = scalar_decimation(z, kappa, kappa, n_small)[-1][0]
assert abs(iterate / finite - 1) < 1e-9

# ---------------- error law and coupling law at high precision ----------------
kap = mp.mpf(kappa)


def precise_run(rate, steps=18):
    """Closed form, lam and decimation history for decay rate `rate`."""
    zp = mp.mpc(omega, rate) ** 2
    g = (1 - mp.sqrt(1 - 4 * kap / zp)) / (2 * kap)
    return zp, g, decay_factor(zp, kap), scalar_decimation(zp, kap, kap, steps)


z_mp, G_mp, lam, history = precise_run(eta, 16)
errors, couplings = [], []
for n, (g_n, alpha_n) in enumerate(history):
    N = 2 ** n
    measured = g_n / G_mp - 1
    law = -lam ** (2 * N) * (1 + lam) / (1 + lam ** (2 * N + 1))
    alpha_law = -kap * (1 / lam - lam) / (lam ** (-N) - lam ** N)
    assert abs(measured / law - 1) < mp.mpf("1e-25")
    assert abs(alpha_n / alpha_law - 1) < mp.mpf("1e-25")
    errors.append(abs(measured))
    couplings.append(abs(alpha_n / kap))
stop_estimate = couplings[14] ** 2 * kappa / (2 * omega ** 2 * cos_half)
assert abs(stop_estimate / errors[14] - 1) < 0.01   # weak-damping estimate

# ---------------- decay per atom, group velocity, number of steps -------------
h = 1e-5
slope = 2 * root_kappa * (np.sin((theta + h) / 2) - np.sin((theta - h) / 2)) / (2 * h)
assert abs(slope * spacing / v_group - 1) < 1e-7
decay = eta * spacing / v_group
assert abs(-float(mp.log(abs(lam))) / decay - 1) < 1e-3


def atoms_needed(rate):
    return v_group * np.log(2 * cos_half / target) / (2 * rate * spacing)


for factor in (0.25, 1.0, 4.0):
    _, g_ref, _, run = precise_run(eta * factor)
    counted = next(n for n, (g, _) in enumerate(run) if abs(g / g_ref - 1) < target)
    assert counted == int(np.ceil(np.log2(atoms_needed(eta * factor))))
    if factor == 1.0:
        steps_counted = counted

with mp.workdps(40):
    inner, layer_count = mp.mpf(0), 1
    while abs(1 / (z_mp - kap - kap ** 2 * inner) / G_mp - 1) >= target:
        inner = 1 / (z_mp - 2 * kap - kap ** 2 * inner)
        layer_count += 1
assert abs(layer_count - atoms_needed(eta)) < 3

# ---------------- without damping there is no convergence in the band ---------
G_zero = (1 - 1j / np.tan(theta / 2)) / (2 * kappa)
G_tiny = closed_form(complex(omega, 1e-9) ** 2, kappa)
assert abs(G_zero / G_tiny - 1) < 1e-7
undamped = scalar_decimation(omega ** 2, kappa, kappa, 30)
closest = min(abs(g / G_zero - 1) for g, _ in undamped)
assert closest > 0.5


# ---------------- densities of states against diagonalization -----------------
def surface_dos(w):
    return np.sqrt(4 * kappa - w * w) / (np.pi * kappa)


def chain_dos(w):
    return 1 / (np.pi * np.sqrt(kappa - w * w / 4))


area = quad(surface_dos, 0, 2 * root_kappa)[0]
assert abs(area - 1) < 1e-6
count = 1200
diagonal = np.full(count, 2 * kappa)
diagonal[[0, -1]] = kappa
squares, modes = eigh_tridiagonal(diagonal, np.full(count - 1, -kappa))
mode_freq = np.sqrt(np.clip(squares, 0, None))
for fraction in (0.2, 0.5, 0.8):
    cut = fraction * 2 * root_kappa
    below = mode_freq < cut
    assert abs(np.sum(modes[0, below] ** 2) - quad(surface_dos, 0, cut)[0]) < 3 / count
    assert abs(below.sum() / count - quad(chain_dos, 0, cut)[0]) < 3 / count


# ---------------- bias caused by the damping itself ----------------
def dos_from(g):
    return -2 * omega / np.pi * g.imag


G = closed_form(z, kappa)
dos_zero = surface_dos(omega)


def biases(rate):
    g = closed_form(complex(omega, rate) ** 2, kappa)
    return dos_from(g) / dos_zero - 1, g.real * 2 * kappa - 1


dos_bias, real_bias = biases(eta)
dos_bias2, real_bias2 = biases(2 * eta)
assert abs(dos_bias2 / dos_bias - 4) < 0.05
assert abs(real_bias2 / real_bias - 2) < 0.05

# ---------------- block algorithm and neglected effects ----------------
plain = block_decimation(z, *two_atom_layers(kappa, 0.0, kappa))
assert abs(plain / G - 1) < 1e-8

rough_sound = 8.4                                  # km/s, rough value for silicon
second = ((rough_sound / spacing) ** 2 - kappa) / 4
ring = 400
row = np.zeros(ring)
row[0] = 2 * kappa + 2 * second
row[[1, -1]] = -kappa
row[[2, -2]] = -second
lowest = np.sqrt(np.linalg.eigvalsh(circulant(row))[1])
assert abs(lowest * ring * spacing / (2 * np.pi) / rough_sound - 1) < 1e-3
G_second = block_decimation(z, *two_atom_layers(kappa, second, kappa))
assert abs(G_second / long_chain_response(z, kappa, second, kappa) - 1) < 1e-7

softening = 0.20
soft = (1 - softening) * kappa
G_soft = block_decimation(z, *two_atom_layers(kappa, 0.0, soft))
assert abs(G_soft / long_chain_response(z, kappa, 0.0, soft) - 1) < 1e-7

lifetime = 10.0                                    # ps, assumed rough value
eta_anh = 1 / (2 * lifetime)
anh_bias, anh_real_bias = biases(eta_anh)

v_sound = spacing * root_kappa
atom_volume = (4 * spacing) ** 3 / 8               # eight atoms per cubic cell


def debye_dos(w):
    """Three-dimensional density per atom and polarization, one sound speed."""
    return atom_volume * w * w / (2 * np.pi ** 2 * v_sound ** 3)


radius = 40
grid = np.arange(-radius, radius + 1) ** 2
inside = np.sum(grid[:, None, None] + grid[None, :, None] + grid <= radius ** 2)
box = 2 * np.pi * radius * v_sound / omega
assert abs(inside * atom_volume / box ** 3 / quad(debye_dos, 0, omega)[0] - 1) < 5e-3
ratio_3d = debye_dos(omega) / chain_dos(omega)
ratio_3d_low = debye_dos(omega / 10) / chain_dos(omega / 10)

# ---------------- output ----------------
print(f"mass {mass_u:.0f} u, spring {spring:.0f} N/m, spacing {spacing} nm")
print(f"frequency {freq} THz, eta/(2 pi) {eta_freq} THz")
print(f"phonon energy = {const.h * freq * 1e12 / const.e * 1e3:.2f} meV")
print(f"kappa = {kappa:.2f} ps^-2, sqrt(kappa) = {root_kappa:.3f} rad/ps")
print(f"omega = {omega:.4f} rad/ps, eta = {eta:.5f} ps^-1")
print(f"band top = {f_top:.3f} THz")
print(f"phase per atom theta = {theta:.5f} rad, cos(theta/2) = {cos_half:.5f}")
print(f"sound speed = {v_sound:.3f} km/s, group velocity = {v_group:.3f} km/s")
print(f"lam = {complex(lam):.6f}, |lam| = {float(abs(lam)):.7f}")
print(f"eta d / v_g = {decay:.6e}")
print(f"closed form Re G = {G.real:.6e} ps^2, Im G = {G.imag:.6e} ps^2")
G_14 = complex(history[14][0])
print(f"14 steps    Re G = {G_14.real:.6e} ps^2, Im G = {G_14.imag:.6e} ps^2")
print(f"eta -> 0    Re G = {G_zero.real:.6e} ps^2, Im G = {G_zero.imag:.6e} ps^2")
print(f"surface density of states, eta -> 0 = {dos_zero:.6e} ps")
print(f"area under surface density of states = {area:.6f}")
print("step n, atoms N, relative error, |alpha_n|/kappa")
for n in (0, 2, 4, 6, 8, 9, 10, 11, 12, 13, 14, 15, 16):
    print(f"{n:3d} {2**n:6d}  {mp.nstr(errors[n], 4):>11}  {mp.nstr(couplings[n], 4):>11}")
print(f"error at n=14 estimated from coupling = {mp.nstr(stop_estimate, 4)}")
print(f"target relative error = {target:.0e}")
print(f"predicted atoms = {atoms_needed(eta):.1f}, log2 = {np.log2(atoms_needed(eta)):.3f}")
print(f"decimation steps counted = {steps_counted}")
print(f"layer-by-layer atoms counted = {layer_count}")
print(f"worst double-precision error, 8 frequencies, 20 steps = {worst:.1e}")
print(f"eta = 0: smallest relative error in 30 steps = {closest:.4f}")
print(f"bias from eta: density {100*dos_bias:.2e} %, Re G {100*real_bias:.3f} %")
print("Neglected effects at the example frequency:")
print(f"second spring for rough {rough_sound} km/s = {second*mass*1e24:.1f} N/m")
print(f"  density change = {100*(dos_from(G_second)/dos_from(G)-1):.1f} %")
print(f"first spring softened {100*softening:.0f} % (assumed):")
print(f"  density change = {100*(dos_from(G_soft)/dos_from(G)-1):.1f} %")
print(f"lifetime {lifetime:.0f} ps (assumed, rough): eta = {eta_anh:.3f} ps^-1")
print(f"  density change {100*anh_bias:.2e} %, Re G change {100*anh_real_bias:.3f} %")
print(f"  mean free path = {v_group*lifetime:.1f} nm")
print(f"3D Debye / chain bulk density at {freq} THz = {ratio_3d:.3f}")
print(f"3D Debye / chain bulk density at {freq/10} THz = {ratio_3d_low:.5f}")
print("ALL CHECKS PASSED")
```

Output:

```
mass 28 u, spring 100 N/m, spacing 0.136 nm
frequency 5.0 THz, eta/(2 pi) 0.01 THz
phonon energy = 20.68 meV
kappa = 2150.76 ps^-2, sqrt(kappa) = 46.376 rad/ps
omega = 31.4159 rad/ps, eta = 0.06283 ps^-1
band top = 14.762 THz
phase per atom theta = 0.69108 rad, cos(theta/2) = 0.94089
sound speed = 6.307 km/s, group velocity = 5.934 km/s
lam = 0.769447+0.636455j, |lam| = 0.9985611
eta d / v_g = 1.439937e-03
closed form Re G = 2.310165e-04 ps^2, Im G = -6.457905e-04 ps^2
14 steps    Re G = 2.310165e-04 ps^2, Im G = -6.457905e-04 ps^2
eta -> 0    Re G = 2.324755e-04 ps^2, Im G = -6.457933e-04 ps^2
surface density of states, eta -> 0 = 1.291587e-02 ps
area under surface density of states = 1.000000
step n, atoms N, relative error, |alpha_n|/kappa
  0      1        1.845          1.0
  2      4       0.9359         1.73
  4     16        2.317       0.6384
  6     64        1.028        2.439
  8    256        1.463       0.6957
  9    512        0.426       0.5215
 10   1024       0.1021       0.2906
 11   2048     0.005172      0.06661
 12   4096     1.417e-5     0.003499
 13   8192    1.068e-10     9.605e-6
 14  16384    6.061e-21    7.237e-11
 15  32768    1.954e-41    4.109e-21
 16  65536     2.03e-82    1.324e-41
error at n=14 estimated from coupling = 6.066e-21
target relative error = 1e-12
predicted atoms = 9814.1, log2 = 13.261
decimation steps counted = 14
layer-by-layer atoms counted = 9814
worst double-precision error, 8 frequencies, 20 steps = 1.2e-13
eta = 0: smallest relative error in 30 steps = 0.9414
bias from eta: density -4.23e-04 %, Re G -0.628 %
Neglected effects at the example frequency:
second spring for rough 8.4 km/s = 19.3 N/m
  density change = -13.1 %
first spring softened 20 % (assumed):
  density change = 19.5 %
lifetime 10 ps (assumed, rough): eta = 0.050 ps^-1
  density change -2.68e-04 %, Re G change -0.499 %
  mean free path = 59.3 nm
3D Debye / chain bulk density at 5.0 THz = 0.550
3D Debye / chain bulk density at 0.5 THz = 0.00584
ALL CHECKS PASSED
```
